# Finite-step error of the parabolic mass in a massive Dirac band: a program that tests the result

```python
"""
Result under test: for a massive Dirac band E(k) = sqrt(D^2 + v^2 k^2),
the mass read from one energy difference, hbar^2 k^2 / (2 T), exceeds
the band-edge mass by the exact fraction T / gap.
D = gap/2 (eV), v = velocity parameter including hbar (eV angstrom),
k = wave number from the band edge (1/angstrom), T = E(k) - D (eV).
Masses are in units of the free-electron mass.
Numerical energies come from diagonalizing the two-band Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

GAP = 1.6
V = 3.5
K = 0.05
D = GAP / 2
HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e20


def kinetic(kx, ky=0.0, gap=GAP, diagonal=0.0, warping=0.0):
    """Conduction energy above its edge, by matrix diagonalization."""
    k2 = kx**2 + ky**2
    coupling = V * (kx - 1j * ky) + warping * (kx + 1j * ky)**2
    matrix = np.array([[gap / 2 + diagonal * k2, coupling],
                       [np.conj(coupling), -gap / 2 + diagonal * k2]])
    return np.linalg.eigvalsh(matrix)[-1] - gap / 2


def slope(k, h=0.004):
    """Fourth-order finite-difference first derivative."""
    return (kinetic(k - 2*h) - 8*kinetic(k - h)
            + 8*kinetic(k + h) - kinetic(k + 2*h)) / (12*h)


def curvature(k, h=0.004, **model):
    """Fourth-order finite-difference second derivative."""
    def f(q):
        return kinetic(q, **model)
    return (-f(k - 2*h) + 16*f(k - h) - 30*f(k)
            + 16*f(k + h) - f(k + 2*h)) / (12*h**2)


def edge_mass(**model):
    return HBAR2_OVER_ME / curvature(0.0, **model)


def parabolic_mass(k, **model):
    return HBAR2_OVER_ME * k**2 / (2 * kinetic(k, **model))


def excess(k, **model):
    return parabolic_mass(k, **model) / edge_mass(**model) - 1


# Dispersion, isotropy and edge mass
energy = np.sqrt(D**2 + (V * K)**2)
for angle in (0.0, 0.4, 1.3, 2.8):
    T_angle = kinetic(K * np.cos(angle), K * np.sin(angle))
    assert abs(T_angle - (energy - D)) < 1e-12
m0 = edge_mass()
assert abs(m0 / (HBAR2_OVER_ME * D / V**2) - 1) < 1e-6

# Exact excess and its small-k bounds, for several gaps and wave numbers
for gap in (0.8, 1.6, 2.4):
    for k in (0.025, 0.05, 0.1, 0.2):
        x = 2 * V * k / gap
        T_formula = np.sqrt((gap / 2)**2 + (V * k)**2) - gap / 2
        value = excess(k, gap=gap)
        assert abs(value - T_formula / gap) < 3e-6
        assert x**2/4 - x**4/16 - 3e-6 < value < x**2/4 + 3e-6
T = kinetic(K)
m_par = parabolic_mass(K)
bias = excess(K)
assert round(100 * bias, 1) == 1.2
x = V * K / D
half_bias = excess(K / 2)
assert 3.9 < bias / half_bias < 4.0

# Other meanings of a mass at finite wave number
velocity_excess = HBAR2_OVER_ME * K / slope(K) / m0 - 1
curvature_excess = HBAR2_OVER_ME / curvature(K) / m0 - 1
assert abs(velocity_excess - (energy / D - 1)) < 1e-5
assert abs(curvature_excess - ((energy / D)**3 - 1)) < 1e-5
points = np.linspace(0, K, 21)
values = np.array([kinetic(q) for q in points])
fit = np.sum(values * points**2) / np.sum(points**4)
fit_excess = HBAR2_OVER_ME / (2 * fit) / m0 - 1
fit_leading = x**2/4 * np.sum(points**6) / np.sum(points**4) / K**2
assert abs(fit_excess / fit_leading - 1) < 0.03
assert 0 < fit_excess < bias

# Energy precision and removal of the leading bias
parabola_energy = HBAR2_OVER_ME * K**2 / (2 * m0)
energy_misfit = parabola_energy - T
assert abs(energy_misfit - T**2 / GAP) < 1e-7
error = 1e-4
noise = T / (T - error) - 1
T_half = kinetic(K / 2)
noise_half = T_half / (T_half - error) - 1
assert abs(noise - error / T) < 2 * (error / T)**2
assert abs(noise_half - error / T_half) < 2 * (error / T_half)**2
combined = (4 * parabolic_mass(K / 2) - m_par) / 3
combined_excess = combined / m0 - 1
assert abs(combined_excess) < bias / 100

# Rough sizes of neglected band terms
DIAGONAL = 1.0
WARPING = 1.0
SPIN_SPLITTING = 0.15
LARGE_GAP = 2.4
m_plus = edge_mass(diagonal=DIAGONAL)
m_minus = edge_mass(diagonal=-DIAGONAL)
bias_plus = excess(K, diagonal=DIAGONAL)
bias_minus = excess(K, diagonal=-DIAGONAL)
for mass, sign in ((m_plus, 1), (m_minus, -1)):
    inverse = V**2 / (D * HBAR2_OVER_ME) + sign*2*DIAGONAL/HBAR2_OVER_ME
    assert abs(mass * inverse - 1) < 1e-6
    assert abs(mass / m0 - 1) > 0.10
assert 0.01 < bias_plus < bias < bias_minus < 0.014
warp_forward = excess(K, warping=WARPING)
warp_backward = excess(-K, warping=WARPING)
T_mean = (kinetic(K, warping=WARPING) + kinetic(-K, warping=WARPING)) / 2
warp_mean = (HBAR2_OVER_ME * K**2 / (2 * T_mean)
             / edge_mass(warping=WARPING) - 1)
assert warp_forward < 0 < bias < warp_backward
assert abs(warp_mean - bias) < 5e-4
spin_gap = GAP + SPIN_SPLITTING
m_spin = edge_mass(gap=spin_gap)
bias_spin = excess(K, gap=spin_gap)
m_large = edge_mass(gap=LARGE_GAP)
bias_large = excess(K, gap=LARGE_GAP)
assert m0 < m_spin < m_large and bias > bias_spin > bias_large

# Dilute thermal gas, and degenerate filling at zero temperature
TEMPERATURE = 300.0
kT = const.k * TEMPERATURE / const.e


def boltzmann(k):
    return k * np.exp(-(np.sqrt(D**2 + (V*k)**2) - D) / kT)


def weighted_energy(k):
    return (np.sqrt(D**2 + (V*k)**2) - D) * boltzmann(k)


mean_T = quad(weighted_energy, 0, 0.6)[0] / quad(boltzmann, 0, 0.6)[0]
assert abs(mean_T / (kT * (D + 2*kT) / (D + kT)) - 1) < 1e-6
thermal_excess = mean_T / GAP
DEGENERACY = 4
density = DEGENERACY * K**2 / (4 * np.pi) * 1e16
states = quad(lambda e: DEGENERACY * e / (2*np.pi*V**2), D, D + T)[0]
assert abs(states * 1e16 / density - 1) < 1e-9

print(f"gap: {GAP:.1f} eV")
print(f"velocity parameter v: {V:.1f} eV angstrom")
print(f"wave number k: {K:.2f} 1/angstrom")
print(f"half gap D: {D:.1f} eV")
print(f"hbar^2/m_e: {HBAR2_OVER_ME:.4f} eV angstrom^2")
print(f"v k: {V*K:.3f} eV")
print(f"x = v k/D: {x:.5f}")
print(f"E(k) from mid-gap: {D+T:.6f} eV")
print(f"T = E(k)-D: {1000*T:.3f} meV")
print(f"edge mass: {m0:.4f} m_e")
print(f"parabolic mass at k: {m_par:.4f} m_e")
print(f"excess of parabolic mass: {100*bias:.3f} percent")
print(f"leading form x^2/4: {100*x**2/4:.3f} percent")
print(f"excess at k/2: {100*half_bias:.3f} percent")
print(f"velocity-mass excess: {100*velocity_excess:.2f} percent")
print(f"curvature-mass excess: {100*curvature_excess:.2f} percent")
print(f"21-point fit excess: {100*fit_excess:.3f} percent")
print(f"edge parabola minus band at k: {1000*energy_misfit:.3f} meV")
print(f"trial energy error (T too low): {1000*error:.1f} meV")
print(f"mass change from it at k: {100*noise:.2f} percent")
print(f"mass change from it at k/2: {100*noise_half:.2f} percent")
print(f"two-reading mass excess: {100*combined_excess:.4f} percent")
print(f"rough diagonal term: +/-{DIAGONAL:.1f} eV angstrom^2")
print(f"edge mass, plus term: {m_plus:.3f} m_e")
print(f"edge mass, minus term: {m_minus:.3f} m_e")
print(f"edge-mass shift, plus term: {100*(m_plus/m0-1):.1f} percent")
print(f"edge-mass shift, minus term: {100*(m_minus/m0-1):.1f} percent")
print(f"excess, plus term: {100*bias_plus:.2f} percent")
print(f"excess, minus term: {100*bias_minus:.2f} percent")
print(f"rough warping term: {WARPING:.1f} eV angstrom^2")
print(f"excess with warping at +k: {100*warp_forward:.2f} percent")
print(f"excess with warping at -k: {100*warp_backward:.2f} percent")
print(f"excess, +k and -k averaged: {100*warp_mean:.2f} percent")
print(f"rough valence spin splitting: {SPIN_SPLITTING:.2f} eV")
print(f"gap for other spin: {spin_gap:.2f} eV")
print(f"edge mass for other spin: {m_spin:.3f} m_e")
print(f"excess for other spin: {100*bias_spin:.2f} percent")
print(f"larger trial gap, same v: {LARGE_GAP:.1f} eV")
print(f"edge mass at larger gap: {m_large:.3f} m_e")
print(f"excess at larger gap: {100*bias_large:.2f} percent")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal energy kT: {1000*kT:.2f} meV")
print(f"mean T of dilute gas: {1000*mean_T:.2f} meV")
print(f"thermally averaged excess: {100*thermal_excess:.2f} percent")
print(f"spin-valley degeneracy: {DEGENERACY}")
print(f"density filling band to k: {density:.2e} cm^-2")
print("every check passed")
```

Output:

```
gap: 1.6 eV
velocity parameter v: 3.5 eV angstrom
wave number k: 0.05 1/angstrom
half gap D: 0.8 eV
hbar^2/m_e: 7.6200 eV angstrom^2
v k: 0.175 eV
x = v k/D: 0.21875
E(k) from mid-gap: 0.818917 eV
T = E(k)-D: 18.917 meV
edge mass: 0.4976 m_e
parabolic mass at k: 0.5035 m_e
excess of parabolic mass: 1.182 percent
leading form x^2/4: 1.196 percent
excess at k/2: 0.298 percent
velocity-mass excess: 2.36 percent
curvature-mass excess: 7.26 percent
21-point fit excess: 0.887 percent
edge parabola minus band at k: 0.224 meV
trial energy error (T too low): 0.1 meV
mass change from it at k: 0.53 percent
mass change from it at k/2: 2.14 percent
two-reading mass excess: 0.0035 percent
rough diagonal term: +/-1.0 eV angstrom^2
edge mass, plus term: 0.440 m_e
edge mass, minus term: 0.572 m_e
edge-mass shift, plus term: -11.6 percent
edge-mass shift, minus term: 15.0 percent
excess, plus term: 1.04 percent
excess, minus term: 1.36 percent
rough warping term: 1.0 eV angstrom^2
excess with warping at +k: -1.62 percent
excess with warping at -k: 4.10 percent
excess, +k and -k averaged: 1.16 percent
rough valence spin splitting: 0.15 eV
gap for other spin: 1.75 eV
edge mass for other spin: 0.544 m_e
excess for other spin: 0.99 percent
larger trial gap, same v: 2.4 eV
edge mass at larger gap: 0.746 m_e
excess at larger gap: 0.53 percent
temperature: 300 K
thermal energy kT: 25.85 meV
mean T of dilute gas: 26.66 meV
thermally averaged excess: 1.67 percent
spin-valley degeneracy: 4
density filling band to k: 7.96e+12 cm^-2
every check passed
```
